# Twofold and fourfold ground levels in a (001) silicon triangular well: a numerical check

```python
"""
Result under test: for electrons in a triangular well (hard wall at z = 0,
potential energy e*F*z for z > 0) at a (001) silicon surface, the fourfold and
twofold ground energies have the ratio (0.916/0.19)**(1/3) = 1.69 at any F.

Symbols: F field, W depletion width, L = (hbar^2/(2 m_z e F))**(1/3) length,
E energy above the band edge at the interface, m_z mass along the normal.
Working units: eV and nm, so a field in V/nm is a force in eV/nm.
Masses are in units of the free-electron mass.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

q = const.e
H = const.hbar**2 / (2 * const.m_e) / q * 1e18       # hbar^2/(2 m0), eV nm^2
coulomb = q / const.epsilon_0 * 1e9                  # e^2/eps0, eV nm
m_long, m_trans = 0.916, 0.19
masses = {"twofold": m_long, "fourfold": m_trans}
zeros = -ai_zeros(20)[0]

# Example inputs (round or rough typical values)
F = 0.55 * 0.1                 # V/nm, from 0.55 MV/cm
N_acc = 1e18 * 1e-21           # nm^-3
N_inv = 2e11 * 1e-14           # nm^-2
eps_si, eps_ox = 11.7, 3.9
barrier, m_ox = 3.1, 0.5       # eV, free-electron masses
alpha = 0.5                    # 1/eV
T = 300.0
kT = const.k * T / q


def length(mass, field):
    return (H / (mass * field))**(1 / 3)


def energy(mass, field, n=0):
    return zeros[n] * field * length(mass, field)


# Hard-wall finite-difference solver
h = 0.01
z = h * np.arange(1, 3001)


def solve(mass, potential, count=1):
    t = H / (mass * h**2)
    return eigh_tridiagonal(2 * t + potential, -t * np.ones(len(z) - 1),
                            select="i", select_range=(0, count - 1))


# Normal masses of the six ellipsoids, from their inverse-mass tensors
normal = np.array([0.0, 0.0, 1.0])
normal_masses = []
for axis in np.repeat(np.eye(3), 2, axis=0):
    inverse = np.eye(3) / m_trans + np.outer(axis, axis) * (1/m_long - 1/m_trans)
    normal_masses.append(1 / (normal @ inverse @ normal))
count_long = int(np.sum(np.isclose(normal_masses, m_long)))
count_trans = int(np.sum(np.isclose(normal_masses, m_trans)))
assert (count_long, count_trans) == (2, 4)

# Ratio by diagonalization at several fields
ratio = (m_long / m_trans)**(1 / 3)
assert abs(ratio - 1.69) < 0.005
for field in (0.02, F, 0.1):
    low = solve(m_long, field * z)[0][0]
    high = solve(m_trans, field * z)[0][0]
    assert abs(high / low - ratio) < 2e-4
    assert abs(low / energy(m_long, field) - 1) < 2e-4

# Powers of mass and field
slope_mass = np.log(solve(0.6, F * z)[0][0] / solve(0.3, F * z)[0][0]) / np.log(2)
slope_field = np.log(solve(0.3, 0.08 * z)[0][0]
                     / solve(0.3, 0.04 * z)[0][0]) / np.log(2)
assert abs(slope_mass + 1 / 3) < 1e-3 and abs(slope_field - 2 / 3) < 1e-3

# Level order and moments
E = {name: energy(m, F) for name, m in masses.items()}
E1 = energy(m_long, F, 1)
numeric = {}
for name, m in masses.items():
    values, vectors = solve(m, F * z, 2)
    numeric[name] = values
    psi = vectors[:, 0]                          # sum(psi**2) = 1
    padded = np.concatenate(([0.0], psi, [0.0]))
    kinetic = -H / m * np.diff(padded, 2) / h**2
    assert abs(np.sum(z * psi**2) * F / E[name] - 2 / 3) < 1e-3
    assert abs(np.sum(z**2 * psi**2) * (F / E[name])**2 - 8 / 15) < 1e-3
    assert abs(np.sum(kinetic**2) / E[name]**2 - 1 / 5) < 1e-3
assert numeric["twofold"][0] < numeric["fourfold"][0] < numeric["twofold"][1]
assert abs(numeric["twofold"][1] / E1 - 1) < 2e-4

# Finite oxide barrier: root of the matching condition
def penetrated(mass):
    L = length(mass, F)

    def mismatch(x):
        ai, slope, _, _ = airy(-x)
        kappa = np.sqrt(m_ox * (barrier - x * F * L) / H)
        return slope / (mass * L) - kappa * ai / m_ox
    return brentq(mismatch, 1.02, zeros[0]) * F * L


def penetrated_grid(mass):
    index = np.arange(-300, 3001)
    pos = index * h
    half = (np.arange(-301, 3001) + 0.5) * h
    inv = np.where(half < 0, 1 / m_ox, 1 / mass)
    pot = np.where(index < 0, barrier, F * pos)
    pot[index == 0] = barrier / 2                # cell average at the interface
    return eigh_tridiagonal(H / h**2 * (inv[:-1] + inv[1:]) + pot,
                            -H / h**2 * inv[1:-1], eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


# Silicon-side corrections
W = eps_si * F / (coulomb * N_acc)
bending = F * W / 2
image = coulomb * (eps_si - eps_ox) / (16 * np.pi * eps_si * (eps_si + eps_ox))
field_inv = coulomb * N_inv / eps_si
nodes, weights = np.polynomial.legendre.leggauss(400)
nodes, weights = 12.5 * (nodes + 1), 12.5 * weights


def density(mass, points):
    L = length(mass, F)
    norm = L * airy(-zeros[0])[1]**2             # integral of Ai^2 from the wall
    return airy(points / L - zeros[0])[0]**2 / norm


for m in masses.values():
    assert abs(np.sum(weights * density(m, nodes)) - 1) < 1e-6

# Hartree potential by integrating the Poisson equation twice
full_z = np.concatenate(([0.0], z))
enclosed = cumulative_trapezoid(density(m_long, full_z), full_z, initial=0)
hartree = cumulative_trapezoid(field_inv * (1 - enclosed), full_z, initial=0)[1:]

shifts = {}
for name, m in masses.items():
    curvature = -F * (8 / 15) * (E[name] / F)**2 / (2 * W)
    inverse_z = quad(lambda s: density(m, s) / s, 0, 25, limit=200)[0]
    kernel = np.minimum.outer(nodes, nodes)
    charge = field_inv * ((weights * density(m, nodes)) @ kernel
                          @ (weights * density(m_long, nodes)))
    oxide = penetrated(m) - E[name]
    assert abs(penetrated(m) - penetrated_grid(m)) < 3e-4
    bent = F * z * (1 - z / (2 * W))
    # second-order terms set the tolerances below
    assert abs(solve(m, bent)[0][0] - E[name] - curvature) < 1e-3
    together = solve(m, bent + image / z + hartree)[0][0] - E[name]
    assert abs(together - (curvature + image * inverse_z + charge)) < 3e-3
    bands = -alpha * E[name]**2 / 5 if name == "fourfold" else 0.0
    shifts[name] = {"oxide penetration": oxide, "depletion curvature": curvature,
                    "inversion charge": charge, "image potential": image * inverse_z,
                    "nonparabolicity": bands}
corrected = {name: E[name] + sum(shifts[name].values()) for name in masses}

# In-plane density of states: count plane waves in an elliptic valley
side, top = 1000.0, 0.1
k = 2 * np.pi / side * np.arange(-300, 301)
counted = 2 * np.sum(H * (k[:, None]**2 / m_long + k[None, :]**2 / m_trans) <= top)
m_ellipse = np.sqrt(m_long * m_trans)
assert abs(counted / (side**2 * top * m_ellipse / (2 * np.pi * H)) - 1) < 0.01

# Thermal populations of the two ladders
dos = {"twofold": 2 * m_trans, "fourfold": 4 * m_ellipse}
weight = {name: dos[name] * np.sum(np.exp(-(zeros * F * length(m, F)
                                            - E["twofold"]) / kT))
          for name, m in masses.items()}
total = sum(weight.values())
share = weight["fourfold"] / total
filling = N_inv / (kT / (2 * np.pi * H) * total)
assert filling < 0.2

print(f"Valleys with normal mass {m_long} m0: {count_long}")
print(f"Valleys with normal mass {m_trans} m0: {count_trans}")
print(f"Mass ratio: {m_long / m_trans:.4f}")
print(f"Ground-energy ratio, cube root: {ratio:.4f}")
print(f"Ground-energy ratio, diagonalization: "
      f"{numeric['fourfold'][0] / numeric['twofold'][0]:.4f}")
print(f"Fitted power of mass: {slope_mass:.4f}")
print(f"Fitted power of field: {slope_field:.4f}")
print(f"First two Airy zeros (magnitude): {zeros[0]:.4f}, {zeros[1]:.4f}")
print(f"Ratio E1/E0 in one ladder: {zeros[1] / zeros[0]:.4f}")
print(f"Input field: {F * 10:.2f} MV/cm")
print(f"Input acceptor density: {N_acc * 1e21:.1e} cm^-3")
print(f"Input inversion density: {N_inv * 1e14:.1e} cm^-2")
print(f"Input relative permittivities Si, SiO2: {eps_si}, {eps_ox}")
print(f"Input oxide barrier: {barrier} eV; oxide mass: {m_ox} m0")
print(f"Input nonparabolicity: {alpha} 1/eV; temperature: {T:.0f} K")
for name, m in masses.items():
    print(f"{name}: length L = {length(m, F):.3f} nm")
    print(f"{name}: ground energy = {E[name] * 1e3:.1f} meV")
    print(f"{name}: mean depth = {2 * E[name] / (3 * F):.2f} nm")
print(f"Splitting E0' - E0: {(E['fourfold'] - E['twofold']) * 1e3:.1f} meV")
print(f"Second twofold level E1: {E1 * 1e3:.1f} meV")
print(f"Depletion width: {W:.1f} nm; band bending: {bending:.2f} eV")
for name in masses:
    for effect, value in shifts[name].items():
        if value != 0.0:
            print(f"{name}: shift by {effect} = {value * 1e3:+.1f} meV")
    print(f"{name}: energy with all shifts = {corrected[name] * 1e3:.0f} meV")
print(f"Ratio with oxide penetration only: "
      f"{penetrated(m_trans) / penetrated(m_long):.2f}")
print(f"Ratio with all shifts (rough): "
      f"{corrected['fourfold'] / corrected['twofold']:.2f}")
print(f"Thermal energy kT: {kT * 1e3:.1f} meV")
print(f"Thermal share of fourfold ladder: {share * 100:.0f} percent")
print(f"exp((Fermi level - E0)/kT), Boltzmann: {filling:.3f}")
print("all tests passed")
```

Printed output:

```
Valleys with normal mass 0.916 m0: 2
Valleys with normal mass 0.19 m0: 4
Mass ratio: 4.8211
Ground-energy ratio, cube root: 1.6893
Ground-energy ratio, diagonalization: 1.6893
Fitted power of mass: -0.3333
Fitted power of field: 0.6667
First two Airy zeros (magnitude): 2.3381, 4.0879
Ratio E1/E0 in one ladder: 1.7484
Input field: 0.55 MV/cm
Input acceptor density: 1.0e+18 cm^-3
Input inversion density: 2.0e+11 cm^-2
Input relative permittivities Si, SiO2: 11.7, 3.9
Input oxide barrier: 3.1 eV; oxide mass: 0.5 m0
Input nonparabolicity: 0.5 1/eV; temperature: 300 K
twofold: length L = 0.911 nm
twofold: ground energy = 117.2 meV
twofold: mean depth = 1.42 nm
fourfold: length L = 1.539 nm
fourfold: ground energy = 197.9 meV
fourfold: mean depth = 2.40 nm
Splitting E0' - E0: 80.8 meV
Second twofold level E1: 204.8 meV
Depletion width: 35.6 nm; band bending: 0.98 eV
twofold: shift by oxide penetration = -4.8 meV
twofold: shift by depletion curvature = -1.9 meV
twofold: shift by inversion charge = +3.3 meV
twofold: shift by image potential = +14.1 meV
twofold: energy with all shifts = 128 meV
fourfold: shift by oxide penetration = -22.2 meV
fourfold: shift by depletion curvature = -5.3 meV
fourfold: shift by inversion charge = +4.0 meV
fourfold: shift by image potential = +8.3 meV
fourfold: shift by nonparabolicity = -3.9 meV
fourfold: energy with all shifts = 179 meV
Ratio with oxide penetration only: 1.56
Ratio with all shifts (rough): 1.40
Thermal energy kT: 25.9 meV
Thermal share of fourfold ladder: 16 percent
exp((Fermi level - E0)/kT), Boltzmann: 0.040
all tests passed
```
